# Margin comments on the generalised Eyring lifetime law

**The statement.** A lifetime $t$ depends on temperature $T$ and on a stress variable $S$ as

$$t = A\,T^{-a}\exp\!\left(\frac{B}{kT}\right)\exp\!\left[-S\left(C+\frac{D}{kT}\right)\right].$$

Here $k$ is the Boltzmann constant, $\beta = 1/kT$, and $A, a, B, C, D$ are constants. The apparent activation energy and the stress acceleration are defined by

$$E_a = \left(\frac{\partial \ln t}{\partial \beta}\right)_S,\qquad \gamma = -\left(\frac{\partial \ln t}{\partial S}\right)_T .$$

The claims are $E_a = B - DS + akT$, $\gamma = C + D/kT$, and $\partial E_a/\partial S = -\partial\gamma/\partial\beta$. The curves of $\ln t$ against $\beta$ for different $S$ share one point at $kT^* = -D/C$ if $C$ and $D$ differ in sign.

For an intermetal dielectric under a field $E$, take $S=\sqrt{E/E_0}$ with the reference field $E_0$ = 0.1 V/nm. Then $S$ and $C$ are pure numbers, and $B$ and $D$ are energies.

## Comment 1, at "$+\,akT$": where the sign comes from

Since $T = 1/(k\beta)$, the factor $T^{-a}$ contributes $-a\ln T = a\ln\beta + a\ln k$ to $\ln t$. Its derivative with respect to $\beta$ is $a/\beta = +akT$. The other terms give $B - DS$.

For $a\neq 0$ the plot of $\ln t$ against $\beta$ is curved. The plot of $\ln(t\,T^{a})$ is straight, with slope

$$H(S) = B - DS .$$

## Comment 2, at "reciprocity": what it needs

Let $\ln t$ be any function of $\beta$ and $S$ with continuous second derivatives. The order of differentiation can then be exchanged:

$$\frac{\partial E_a}{\partial S} = \frac{\partial^2\ln t}{\partial S\,\partial\beta} = \frac{\partial^2\ln t}{\partial\beta\,\partial S} = -\frac{\partial\gamma}{\partial\beta}.$$

No Eyring form has entered. For the Eyring form both sides equal $-D$.

## Comment 3, at "share one point": what it needs

The crossing needs more than reciprocity. In the Eyring form, $\ln t$ is linear in $S$ at fixed $T$, with slope $-\gamma(T)$. Where $\gamma$ vanishes, $S$ drops out, and every stress gives the same lifetime

$$t^* = A\,(T^*)^{-a}\exp\!\left(\frac{B}{kT^*}\right).$$

This holds for every $a$; the choice $a=0$ makes the curves straight. If $C$ and $D$ have the same sign, $-D/C$ is negative and no positive temperature qualifies. If $D=0$ and $C\neq0$, the curves are shifted copies of each other and do not meet.

## Comment 4, at "$A, a, B, C, D$": one particle that produces all five

Consider a model porous SiOCH film in which one mobile particle of mass $m$ sits in a cage of the skeleton. Its premises are:

- The cage is a three-dimensional harmonic well of angular frequency $\omega$. The particle obeys classical mechanics and is in thermal equilibrium there.
- The exit is a flat window of area $\Omega$, across which the potential energy is $U$ above the well bottom. Each outward crossing is final.
- The field changes the window as $U = U_0 - DS$ and $\Omega = \Omega_0 e^{CS}$.
- The film fails when the particle leaves, so that the mean lifetime is $t = 1/r$, with $r$ the escape rate.

The rate is the outward flux through the window divided by the population of the well. The two momentum integrals parallel to the window cancel. The remaining flux integral is

$$\Omega e^{-\beta U}\int_0^\infty \frac{p}{m}\,e^{-\beta p^2/2m}\,dp = \frac{\Omega e^{-\beta U}}{\beta}.$$

The population, with the Gaussian integrals taken over all space, is

$$\sqrt{\frac{2\pi m}{\beta}}\left(\frac{2\pi}{\beta m\omega^2}\right)^{3/2}.$$

The quotient is

$$r = \frac{m\omega^3\,\Omega}{4\pi^2 kT}\,e^{-U/kT}.$$

Inserting $U$ and $\Omega$ gives

$$t = \frac{4\pi^2 k}{m\omega^3\Omega_0}\;T\;e^{U_0/kT}\;e^{-S(C+D/kT)} .$$

This is the general law with $A = 4\pi^2k/(m\omega^3\Omega_0)$, $a=-1$ and $B=U_0$. The constant $D$ says how fast the field lowers the barrier. The constant $C$ says how fast it changes the logarithm of the window area. A window that narrows while its barrier falls has $C<0<D$, and the curves then share one point.

## Comment 5, at "apparent": the model in numbers

All parameters of the particle and its cage are assumed: $m$ = 60 amu, $\omega$ = 10¹³ s$^{-1}$, $\Omega_0$ = 1 nm$^2$, $U_0$ = 1.8 eV, $D$ = 0.12 eV and $C$ = −2. The fields 0.1 V/nm and 0.4 V/nm correspond to $S=1$ and $S=2$. The closed form gives these lifetimes in seconds:

| | $T_1$ = 400 K | $T_2$ = 500 K |
|---|---|---|
| $S=1$ | 2.38 × 10⁷ | 1730 |
| $S=2$ | 5.40 × 10⁶ | 791 |

Two temperatures yield a secant slope, not the derivative at one temperature. With $\Delta\beta = 1/kT_1 - 1/kT_2$, the general law gives

$$\bar E_a(S) = \frac{\ln t(S,T_1)-\ln t(S,T_2)}{\Delta\beta} = B - DS + \frac{a\ln(T_2/T_1)}{\Delta\beta}.$$

The last term replaces $akT$. The rows of the table give $\bar E_a$ = 1.642 eV at $S=1$ and 1.522 eV at $S=2$. The columns give $\gamma$ = 1.48 at $T_1$ and 0.785 at $T_2$.

The two sides of the reciprocity relation can now be compared. The activation energy changes by −0.120 eV per unit of $S$. The slope of $\gamma$ against $\beta$ is 0.120 eV. They are equal and opposite, and the size is $D$. The temperature factor of the model has dropped out because it is the same in both rows.

## Comment 6, at "reciprocity" again: four lifetimes suffice

The comparison does not require small steps. For any positive lifetime function, with $\Delta S = S_2 - S_1$,

$$\left[\bar E_a(S_2)-\bar E_a(S_1)\right]\Delta\beta = -\left[\bar\gamma(T_1)-\bar\gamma(T_2)\right]\Delta S,$$

where $\bar\gamma(T) = [\ln t(S_1,T)-\ln t(S_2,T)]/\Delta S$. Both sides are the same combination of four logarithms, grouped by rows or by columns. Agreement between them is therefore no evidence for the Eyring form.

The same combination governs a projection. Suppose that the lifetime at $S_2$ and $T_1$ is extended to $S_1$ with the acceleration found at $T_2$. The Eyring form then gives

$$\frac{t_{\text{true}}}{t_{\text{projected}}} = \exp\!\left[(\gamma(T_1)-\gamma(T_2))\,\Delta S\right] = \exp(D\,\Delta S\,\Delta\beta).$$

In the model this ratio is 2.01. The projected lifetime is too short, because $D>0$ makes $\gamma$ larger at the lower temperature.

## Comment 7, at "$kT^*=-D/C$": the crossing in the model

The assumed constants give $T^*$ = 696 K, above both test temperatures. There the lifetime is 0.0407 s at $S=1$ and 0.0407 s at $S=2$, although $a=-1$. For $C<0$ the acceleration can be written as

$$\gamma(T) = |C|\left(\frac{T^*}{T}-1\right).$$

Below $T^*$ a higher field shortens the lifetime. Above $T^*$ it lengthens the lifetime, because the narrower window outweighs the lower barrier.

A common crossing also ties intercepts to slopes. In the plot of $\ln(t\,T^a)$ against $\beta$, the intercept at $\beta=0$ is $\ln A - CS$. Eliminating $S$ with $H = B-DS$ gives

$$\ln A - CS = \ln A + \frac{B-H}{kT^*}.$$

The intercept falls linearly as the slope $H$ rises, and the coefficient is $-1/kT^*$.

## Comment 8, at "share one point" again: a second window removes it

Give the cage a second, independent window with the same $\Omega_0$, $U_0$ and $C$, but with a different field coefficient. Call the coefficients $D_1=D$ and $D_2$, and let $g_i = C + D_i\beta$. The rates add, so that at fixed temperature

$$r \propto e^{Sg_1}+e^{Sg_2}.$$

Let $w_i = e^{Sg_i}/(e^{Sg_1}+e^{Sg_2})$ be the share of window $i$ in the rate. Differentiation gives $\gamma = w_1g_1+w_2g_2$ and

$$\frac{\partial E_a}{\partial S} = -\frac{\partial\gamma}{\partial\beta} = -(w_1D_1+w_2D_2) - w_1w_2(D_1-D_2)^2S\beta .$$

Reciprocity survives, but its value now depends on stress and temperature.

The common crossing does not survive. The second derivative of the rate with respect to $S$ is proportional to $g_1^2e^{Sg_1}+g_2^2e^{Sg_2}$. For $D_1\neq D_2$ and $C\neq0$, $g_1$ and $g_2$ cannot vanish together, so the rate is strictly convex in $S$. A strictly convex function takes no value three times. Three stresses therefore cannot share one lifetime at any temperature.

Pairs of curves can still cross. The curves for $S=0$ and $S=1$ meet where $e^{g_1}+e^{g_2}=2$. Those for $S=1$ and $S=2$ meet where $e^{2g_1}+e^{2g_2}=e^{g_1}+e^{g_2}$. With an assumed $D_2$ = 0.18 eV, the first crossing lies at 903 K and the second at 956 K.

## Comment 9, at "stress variable": $\sqrt{E}$ or $E$

The acceleration per unit field follows from the chain rule:

$$\gamma_E = -\left(\frac{\partial\ln t}{\partial E}\right)_T = \frac{1}{2\sqrt{E\,E_0}}\left(C+\frac{D}{kT}\right).$$

At $T_1$ the model has $\gamma_E$ = 7.41 nm/V at the lower field and 3.70 nm/V at the higher one, while $\gamma$ is the same at both. The activation energy obeys

$$\frac{\partial E_a}{\partial E} = -\frac{D}{2\sqrt{E\,E_0}} = -\frac{\partial\gamma_E}{\partial\beta}.$$

Reciprocity therefore holds in either variable, provided that both sides use the same one. For $E>0$ the factor $1/(2\sqrt{E\,E_0})$ is positive and independent of temperature, so $\gamma_E$ vanishes at the same $T^*$ as $\gamma$.